# Dipole Subtraction in Fourier Interpolation of Polar Electron–Phonon Matrix Elements: a program that tests the result

```python
"""
Result under test: a polar electron-phonon vertex can be Fourier interpolated
accurately near q = 0 if its analytic dipole part is subtracted on the coarse
grid and restored afterwards; plain interpolation loses the 1/q divergence.

Model: fcc lattice, cation at 0, anion at a(1,1,1)/4, Born charges +Z and -Z,
one Gaussian electron orbital on each cation.
M[atom, axis](q): electron energy change per displacement exp(i q.R), eV/nm.
g(q): M projected on the LO mode, in eV, normalised per unit cell.
sigma: combined ion and orbital width; lam: width used in the subtracted part.
Lengths are in nm, energies in eV, wavevectors in 1/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erf

# ---- round model parameters, rough regime of GaAs ----
a = 0.565
eps_inf = 11.0
Z_born = 2.1
E_TO = 0.033
mass_u = np.array([70.0, 75.0])
m_rel = 0.067
sigma = np.hypot(0.06, 0.15)
lam = 0.14
b_local = 0.17
D_local = np.array([3.0, -2.0])
Q_quad = 0.5
E_el = 0.1
T = 300.0
alpha_np = 0.6
n_carrier = 1e17

sign = np.array([1.0, -1.0])
A = 0.5 * a * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
B = 2 * np.pi * np.linalg.inv(A).T
Omega = abs(np.linalg.det(A))
tau = np.array([[0, 0, 0], [a / 4, a / 4, a / 4]])
C = sc.e / (sc.epsilon_0 * eps_inf) * 1e9          # eV nm

# ---- lattice dynamics at long wavelength ----
mu = mass_u.prod() / mass_u.sum() * sc.atomic_mass
w_TO = E_TO * sc.e / sc.hbar
ion_term = (Z_born * sc.e) ** 2 / (sc.epsilon_0 * mu * Omega * 1e-27)
w_LO = np.sqrt(w_TO ** 2 + ion_term / eps_inf)
eps_s = eps_inf + ion_term / w_TO ** 2
E_LO = sc.hbar * w_LO / sc.e
length = np.sqrt(sc.hbar / (2 * mu * w_LO)) * 1e9
mode_weight = sign * mass_u[::-1] / mass_u.sum()   # sign * mu / M_atom


def integer_box(n):
    s = np.arange(-n, n + 1)
    return np.stack(np.meshgrid(s, s, s, indexing="ij"), -1).reshape(-1, 3)


G = integer_box(6) @ B
G = G[np.linalg.norm(G, axis=1) < 90.0]


def coulomb_vertex(q, width, quad=0.0):
    """Periodic dipole (and quadrupole) sum; singular term omitted at q = 0."""
    K = q[:, None, :] + G[None]
    K2 = (K ** 2).sum(-1)
    kernel = np.where(K2 > 1e-12,
                      np.exp(-K2 * width ** 2 / 2) / np.maximum(K2, 1e-12), 0)
    out = np.zeros((len(q), 2, 3), complex)
    for s in range(2):
        source = 1j * sign[s] * Z_born * K
        if quad:
            source = source + (sign[s] * quad * K[..., [1, 2, 0]]
                               * K[..., [2, 0, 1]])
        out[:, s] = C / Omega * np.einsum(
            "qg,qga->qa", kernel * np.exp(-1j * (K @ tau[s])), source)
    return out


def local_vertex(q):
    K = q[:, None, :] + G[None]
    K2 = (K ** 2).sum(-1)
    gauss = (2 * np.pi) ** 1.5 * b_local ** 3 * np.exp(-K2 * b_local ** 2 / 2)
    return np.stack([-1j * D_local[s] / Omega * np.einsum(
        "qg,qga->qa", gauss * np.exp(-1j * (K @ tau[s])), K)
        for s in range(2)], axis=1)


def exact_vertex(q, quad=0.0):
    return coulomb_vertex(q, sigma, quad) + local_vertex(q)


def pair_gradient(r_vec, s, subtract=None):
    """Gradient of the orbital-ion energy, optionally minus its dipole part."""
    r = np.maximum(np.linalg.norm(r_vec, axis=1), 1e-9)

    def slope(width):
        x = r / (np.sqrt(2) * width)
        return (2 * x / np.sqrt(np.pi) * np.exp(-x * x) - erf(x)) / r ** 3

    strength = sign[s] * Z_born * C / (4 * np.pi)
    total = -strength * slope(sigma)
    if subtract is not None:
        total = total + strength * slope(subtract)
    total = total - D_local[s] / b_local ** 2 * np.exp(-r ** 2 / (2 * b_local ** 2))
    return total[:, None] * r_vec


def project_LO(M, q):
    unit = q / np.linalg.norm(q, axis=1)[:, None]
    phase = np.exp(1j * (q @ tau.T))
    return length * np.einsum("qsa,qa,qs,s->q", M, unit, phase, mode_weight)


def real_space_coefficients(values, cells, N):
    """Grid values to lattice coefficients on nearest images of R + tau."""
    transform = np.exp(-2j * np.pi * (cells @ cells.T) / N) / N ** 3
    result = []
    for s in range(2):
        coeff = transform @ values[:, s]
        images = cells[:, None, :] + N * integer_box(2)[None]
        dist = np.linalg.norm(images @ A + tau[s], axis=-1)
        keep = dist < dist.min(axis=1)[:, None] + 1e-8
        owner, _ = np.nonzero(keep)
        share = 1.0 / keep.sum(axis=1)
        result.append((images[keep] @ A, coeff[owner] * share[owner, None]))
    return result


def make_interpolator(N, width=None, true_quad=0.0, removed_quad=0.0):
    """width=None gives plain interpolation; otherwise subtract and restore."""
    s = (np.arange(N) + N // 2) % N - N // 2
    cells = np.stack(np.meshgrid(s, s, s, indexing="ij"), -1).reshape(-1, 3)
    q_grid = cells / N @ B
    values = exact_vertex(q_grid, true_quad)
    if width is not None:
        values = values - coulomb_vertex(q_grid, width, removed_quad)
    coeffs = real_space_coefficients(values, cells, N)

    def evaluate(q):
        M = np.stack([np.exp(1j * (q @ R.T)) @ c for R, c in coeffs], axis=1)
        if width is not None:
            M = M + coulomb_vertex(q, width, removed_quad)
        return M

    evaluate.coeffs = coeffs
    return evaluate


# ---- test: reciprocal sum against a regularised direct lattice sum ----
q_test = np.array([[0.35, 0.10, 0.25]]) @ B
R_all = integer_box(45) @ A
wave = np.exp(1j * (R_all @ q_test[0]))
direct = []
for s in range(2):
    r_all = R_all + tau[s]
    r2 = (r_all ** 2).sum(1)
    force = pair_gradient(r_all, s) * wave[:, None]
    S1, S2, S4 = [np.exp(-r2 * h / (2 * 2.4 ** 2)) @ force for h in (1, 2, 4)]
    direct.append((4 * (2 * S1 - S2) - (2 * S2 - S4)) / 3)
reciprocal = exact_vertex(q_test)[0]
err_sum = np.linalg.norm(np.array(direct) - reciprocal) / np.linalg.norm(reciprocal)
# finite cutoff leaves an extrapolation error of order (q * cutoff)^-6
assert err_sum < 1e-4, err_sum
del R_all, wave, r_all, r2, force

# ---- test: bare coupling falls as 1/R^2, remainder is short-ranged ----
line = np.array([[1.2, 0, 0], [2.4, 0, 0]])
bare = np.abs(pair_gradient(line, 0)[:, 0])
rest = np.abs(pair_gradient(line, 0, lam)[:, 0])
assert abs(bare[0] / bare[1] - 4) < 1e-5
assert rest[0] / bare[0] < 1e-6

grids = (2, 4, 6, 8)
plain = {N: make_interpolator(N) for N in grids}
polar = {N: make_interpolator(N, lam) for N in grids}
err_R = max(np.abs(c - pair_gradient(R + tau[s], s, lam)).max()
            for s, (R, c) in enumerate(polar[8].coeffs))
assert err_R < 1e-8, err_R

# ---- test: long-wavelength limit against the Froehlich law ----
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
q_small = 1e-3 * direction[None]
limit_g = abs(project_LO(exact_vertex(q_small), q_small)[0]) * 1e-3
froehlich = np.sqrt(sc.e / (2 * sc.epsilon_0) * 1e9 * E_LO / Omega
                    * (1 / eps_inf - 1 / eps_s))
assert abs(limit_g / froehlich - 1) < 1e-5

# ---- accuracy near zero wavevector and at random points of the zone ----
# The random points rarely land near the divergence, where the plain error is
# concentrated, so here they understate its rms over the zone and make it seem to
# fall faster with N than it does.
q_abs = np.array([0.01, 0.02, 0.1, 0.3, 1.0])
q_line = q_abs[:, None] * direction
g_exact = project_LO(exact_vertex(q_line), q_line)
g_plain = project_LO(plain[6](q_line), q_line)
g_polar = project_LO(polar[6](q_line), q_line)
assert abs(abs(g_plain[1] / g_plain[0]) - 2) < 0.02
assert abs(abs(g_exact[1] / g_exact[0]) - 0.5) < 0.001

q_random = (np.random.default_rng(3).random((80, 3)) - 0.5) @ B
M_random = exact_vertex(q_random)


def zone_error(interpolator):
    return np.sqrt(np.mean(np.abs(interpolator(q_random) - M_random) ** 2))


table = []
for N in grids:
    near = [abs(project_LO(f[N](q_line[2:3]), q_line[2:3])[0] / g_exact[2] - 1)
            for f in (plain, polar)]
    table.append((N, *near, zone_error(plain[N]), zone_error(polar[N])))
    assert near[0] > 0.9 and near[1] < 0.02, (N, near)
assert table[2][3] > 1e4 * table[2][4]
assert table[2][4] < 1e-6 and table[3][4] < 1e-9
err_widths = [zone_error(make_interpolator(6, w)) for w in (0.10, 0.18)]
assert max(err_widths) < 1e-6, err_widths

# ---- limit of the method: dynamical quadrupoles ----
q_quad = 0.002 * np.array([[1, 1, 1], [np.sqrt(3), 0, 0]]) / np.sqrt(3)
g_quad = project_LO(exact_vertex(q_quad, Q_quad), q_quad)
dip_only = make_interpolator(6, lam, true_quad=Q_quad)
dip_quad = make_interpolator(6, lam, true_quad=Q_quad, removed_quad=Q_quad)
miss = g_quad - project_LO(dip_only(q_quad), q_quad)
cured = g_quad - project_LO(dip_quad(q_quad), q_quad)
expected_miss = length * C / Omega * Q_quad / np.sqrt(3)
assert abs(miss[0] / expected_miss - 1) < 0.01
assert abs(miss[1]) < 0.02 * expected_miss
assert np.abs(cured).max() < 1e-5 * expected_miss

# ---- LO emission rate by the golden rule ----
hb2_m = sc.hbar ** 2 / (m_rel * sc.m_e * sc.e) * 1e18      # eV nm^2
kT = sc.k * T / sc.e


def occupation(temperature):
    return 1 / np.expm1(E_LO * sc.e / (sc.k * temperature))


def emission_rate(g_of_q, alpha=0.0):
    E_fin = E_el - E_LO
    k = np.sqrt(2 * E_el * (1 + alpha * E_el) / hb2_m)
    kp = np.sqrt(2 * E_fin * (1 + alpha * E_fin) / hb2_m)
    c, w = np.polynomial.legendre.leggauss(48)
    phi = 2 * np.pi * (np.arange(8) + 0.3) / 8
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    ss = np.sqrt(1 - cc ** 2)
    q = np.stack([-kp * ss * np.cos(pp), -kp * ss * np.sin(pp), k - kp * cc],
                 -1).reshape(-1, 3)
    angle_weight = np.repeat(w, 8) * 2 * np.pi / 8
    integral = angle_weight @ np.abs(g_of_q(q)) ** 2
    density = kp * (1 + 2 * alpha * E_fin) / hb2_m
    return (2 * np.pi / (sc.hbar / sc.e) * Omega / (8 * np.pi ** 3)
            * (occupation(T) + 1) * density * integral)


def g_true(q):
    return project_LO(exact_vertex(q), q)


k_i = np.sqrt(2 * E_el / hb2_m)
k_f = np.sqrt(2 * (E_el - E_LO) / hb2_m)
rate_closed = (sc.e ** 2 * w_LO * m_rel * sc.m_e
               / (4 * np.pi * sc.epsilon_0 * sc.hbar ** 2 * k_i * 1e9)
               * (1 / eps_inf - 1 / eps_s) * (occupation(T) + 1)
               * np.log((k_i + k_f) / (k_i - k_f)))
rate_froehlich = emission_rate(lambda q: froehlich / np.linalg.norm(q, axis=1))
assert abs(rate_froehlich / rate_closed - 1) < 1e-7
rate_true = emission_rate(g_true)
rate_plain = emission_rate(lambda q: project_LO(plain[8](q), q))
rate_polar = emission_rate(lambda q: project_LO(polar[8](q), q))
assert abs(rate_true / rate_closed - 1) < 0.04
assert abs(rate_polar / rate_true - 1) < 1e-6
assert rate_plain < 0.5 * rate_true

# ---- rate changes from effects left out above ----
# The static screening ratio does not estimate the real free-carrier effect: the
# plasma energy lies below the LO energy, so the carriers respond dynamically and
# the static form overstates the change in the rate.
q_D = np.sqrt(n_carrier * 1e6 * sc.e ** 2
              / (eps_inf * sc.epsilon_0 * sc.k * T)) * 1e-9


def g_screened(q):
    q2 = (q ** 2).sum(1)
    return g_true(q) * q2 / (q2 + q_D ** 2)


ratio_np = emission_rate(g_true, alpha_np) / rate_true
ratio_screen = emission_rate(g_screened) / rate_true
ratio_quad = emission_rate(
    lambda q: project_LO(exact_vertex(q, Q_quad), q)) / rate_true
ratio_hot = (occupation(400.0) + 1) / (occupation(T) + 1)
N_c = 2 * (kT / (2 * np.pi * hb2_m)) ** 1.5 * 1e21          # cm^-3
blocking = n_carrier / N_c * np.exp(-(E_el - E_LO) / kT)

print(f"lattice constant {a:.3f} nm, cell volume {Omega:.5f} nm^3")
print(f"eps_inf {eps_inf:.1f}, Born charge {Z_born:.1f} e")
print(f"atomic masses {mass_u[0]:.0f} and {mass_u[1]:.0f} u")
print(f"TO energy {E_TO*1e3:.1f} meV, LO energy {E_LO*1e3:.3f} meV")
print(f"static permittivity {eps_s:.3f}")
print(f"LO zero-point length {length*1e3:.4f} pm")
print(f"sigma {sigma:.4f} nm, subtraction width {lam:.2f} nm")
print(f"local strengths {D_local[0]:.1f}, {D_local[1]:.1f} eV; b {b_local:.2f} nm")
print(f"direct vs reciprocal sum, relative error {err_sum:.1e}")
print(f"bare coupling at 1.2 nm {bare[0]:.4f} eV/nm")
print(f"bare coupling at 2.4 nm {bare[1]:.4f} eV/nm")
print(f"remainder at 1.2 nm {rest[0]:.1e} eV/nm")
print(f"real-space remainder, largest error {err_R:.1e} eV/nm")
print(f"Froehlich limit of |g|q: {froehlich:.5f} eV/nm")
print(f"lattice value of |g|q at 0.001/nm: {limit_g:.5f} eV/nm")
print("N=6, direction [123]: q (1/nm), |g| exact, plain, polar (eV)")
for row in zip(q_abs, abs(g_exact), abs(g_plain), abs(g_polar)):
    print("  {:.2f}  {:.5f}  {:.3e}  {:.5f}".format(*row))
print("N; relative error of g at 0.1/nm: plain, polar;")
print("   rms error of M at random q, divergence undersampled: plain, polar (eV/nm)")
for row in table:
    print("  {}  {:.5f}  {:.1e}  {:.3f}  {:.1e}".format(*row))
print(f"N=6 zone error, width 0.10 nm: {err_widths[0]:.1e} eV/nm")
print(f"N=6 zone error, width 0.18 nm: {err_widths[1]:.1e} eV/nm")
print(f"quadrupole {Q_quad:.2f} e nm; predicted miss {expected_miss:.5f} eV")
print(f"dipole-only miss [111] {abs(miss[0]):.5f} eV")
print(f"dipole-only miss [100] {abs(miss[1]):.1e} eV")
print(f"largest miss with quadrupole removed {np.abs(cured).max():.1e} eV")
print(f"electron energy {E_el:.2f} eV, mass {m_rel:.3f} m_e, T {T:.0f} K")
print(f"initial k {k_i:.4f}, final k {k_f:.4f} 1/nm")
print(f"phonon q range {k_i-k_f:.4f} to {k_i+k_f:.4f} 1/nm")
print(f"LO occupation {occupation(T):.4f}")
print(f"emission rate, closed Froehlich {rate_closed*1e-12:.4f} 1/ps")
print(f"emission rate, exact vertex {rate_true*1e-12:.4f} 1/ps")
print(f"emission rate, plain N=8 {rate_plain*1e-12:.5f} 1/ps")
print(f"emission rate, polar N=8 {rate_polar*1e-12:.4f} 1/ps")
print(f"rate ratio, nonparabolicity {alpha_np:.1f}/eV: {ratio_np:.4f}")
print(f"carriers {n_carrier:.0e} cm^-3, Debye wavevector {q_D:.4f} 1/nm")
print(f"rate ratio, static screening: {ratio_screen:.4f}")
print(f"rate ratio, quadrupole: {ratio_quad:.5f}")
print(f"rate ratio, 400 K over 300 K: {ratio_hot:.4f}")
print(f"final-state occupation (Pauli blocking): {blocking:.4f}")
print("done: every assertion held")
```

It prints:

```
lattice constant 0.565 nm, cell volume 0.04509 nm^3
eps_inf 11.0, Born charge 2.1 e
atomic masses 70 and 75 u
TO energy 33.0 meV, LO energy 35.704 meV
static permittivity 12.876
LO zero-point length 4.0210 pm
sigma 0.1616 nm, subtraction width 0.14 nm
local strengths 3.0, -2.0 eV; b 0.17 nm
direct vs reciprocal sum, relative error 2.3e-06
bare coupling at 1.2 nm 0.1909 eV/nm
bare coupling at 2.4 nm 0.0477 eV/nm
remainder at 1.2 nm 1.9e-09 eV/nm
real-space remainder, largest error 1.9e-15 eV/nm
Froehlich limit of |g|q: 0.30806 eV/nm
lattice value of |g|q at 0.001/nm: 0.30806 eV/nm
N=6, direction [123]: q (1/nm), |g| exact, plain, polar (eV)
  0.01  30.80561  3.393e-04  30.80561
  0.02  15.40250  6.786e-04  15.40250
  0.10  3.07855  3.390e-03  3.07855
  0.30  1.02076  1.010e-02  1.02076
  1.00  0.28799  3.096e-02  0.28799
N; relative error of g at 0.1/nm: plain, polar;
   rms error of M at random q, divergence undersampled: plain, polar (eV/nm)
  2  1.00009  4.2e-04  2.577  4.1e+00
  4  0.99990  4.6e-07  1.287  1.9e-03
  6  0.99890  1.0e-12  0.395  3.1e-09
  8  0.99750  2.2e-16  0.246  7.4e-15
N=6 zone error, width 0.10 nm: 3.1e-09 eV/nm
N=6 zone error, width 0.18 nm: 2.7e-09 eV/nm
quadrupole 0.50 e nm; predicted miss 0.04235 eV
dipole-only miss [111] 0.04235 eV
dipole-only miss [100] 8.1e-09 eV
largest miss with quadrupole removed 5.7e-14 eV
electron energy 0.10 eV, mass 0.067 m_e, T 300 K
initial k 0.4193, final k 0.3363 1/nm
phonon q range 0.0831 to 0.7556 1/nm
LO occupation 0.3357
emission rate, closed Froehlich 6.3967 1/ps
emission rate, exact vertex 6.2902 1/ps
emission rate, plain N=8 0.01320 1/ps
emission rate, polar N=8 6.2902 1/ps
rate ratio, nonparabolicity 0.6/eV: 1.0238
carriers 1e+17 cm^-3, Debye wavevector 0.0798 1/nm
rate ratio, static screening: 0.7455
rate ratio, quadrupole: 1.00047
rate ratio, 400 K over 300 K: 1.1607
final-state occupation (Pauli blocking): 0.0191
done: every assertion held
```
